# Vacuum emission and X-ray polarization flip in a focused Gaussian laser pulse

## A probe crossing an intense focus

A linearly polarized X-ray pulse runs head-on through the focus of an intense optical laser pulse in vacuum. Behind the focus an analyser blocks the original polarization. In classical electrodynamics the two beams superpose and nothing passes. Virtual electron–positron pairs couple the beams, so photons can emerge with the perpendicular polarization. How many do so on average, and where do they go?

The question is answered below in two ways: by computing the photons radiated by the polarized vacuum, and by following a classical wave through a birefringent vacuum. Both start from the same effective Lagrangian.

Units are $\hbar=c=\varepsilon_0=1$, so $e^2=4\pi\alpha$; durations may then be quoted as lengths. The electron mass is $m$.

## The common starting point

**The loop.** Take constant parallel fields and continue to Euclidean time. Integrating out the electron gives, per unit four-volume, $\mathcal L=\ln\det(\slashed D+m)$. The nonzero eigenvalues of $\slashed D$ come in pairs $\pm i\lambda$, so this equals $\frac12\ln\det(m^2-\slashed D^2)$. Writing the logarithm as a proper-time integral, up to a field-independent constant,

$$\mathcal L=-\frac12\int_0^\infty\frac{ds}{s}\,e^{-m^2s}\,\mathrm{tr}\,e^{s\slashed D^2}.$$

The operator splits into two planes, with magnetic fields $B$ and $B_2$. A plane with field $B$ has levels $eB(2n+1-\sigma)$, $\sigma=\pm1$, of density $eB/2\pi$. Their sum is

$$\frac{eB}{2\pi}\,\frac{e^{eBs}+e^{-eBs}}{2\sinh eBs}=\frac{eB}{2\pi}\coth eBs .$$

With $x=eBs$ and $y=eB_2s$,

$$\mathcal L=-\frac1{8\pi^2}\int_0^\infty\frac{ds}{s^3}e^{-m^2s}\,x\coth x\;y\coth y,\qquad x\coth x=1+\frac{x^2}3-\frac{x^4}{45}+\dots$$

The constant is dropped. The quadratic term is proportional to the free Lagrangian and is absorbed in the normalization of field and charge. The quartic term is

$$-\frac{x^4+y^4}{45}+\frac{x^2y^2}{9}=-\frac{x^4+y^4-5x^2y^2}{45}.$$

Returning to real time sets $B_2^2=-E^2$. The numerator becomes $(es)^4[B^4+E^4+5E^2B^2]=(es)^4[(E^2-B^2)^2+7E^2B^2]$. Since $\int_0^\infty s\,e^{-m^2s}ds=m^{-4}$ and $e^4=16\pi^2\alpha^2$,

$$\mathcal L_1=\xi\left[(E^2-B^2)^2+7(\mathbf E\cdot\mathbf B)^2\right],\qquad \xi=\frac{2\alpha^2}{45m^4}. \tag{1}$$

Lorentz invariance extends this to fields that are not parallel, and continuity to null fields. It holds at one loop, for fields weak against $m^2/e$ that vary slowly over the Compton length and time. Quadrature of the proper-time integral with one and with two planes, at $eB=0.02\,m^2$, gives 0.9998 and 0.9996 times the weak-field form, which tests $\xi$ and the factor 7.

**The coupling seen by a forward wave.** Let $\mathbf E,\mathbf B$ be the pump, and let a weak wave along $+z$ have $\mathbf e\perp\hat z$ and $\mathbf b=\hat z\times\mathbf e$. Then $e^2-b^2=0$ and $\mathbf e\cdot\mathbf b=0$, so the invariants change only by cross terms. Define

$$\mathbf U=\mathbf E_\perp+\hat z\times\mathbf B .$$

Because $\mathbf B\cdot(\hat z\times\mathbf e)=-(\hat z\times\mathbf B)\cdot\mathbf e$, the changes are

$$\delta(E^2-B^2)=2(\mathbf E\cdot\mathbf e-\mathbf B\cdot\mathbf b)=2\,\mathbf U\cdot\mathbf e,$$
$$\delta(\mathbf E\cdot\mathbf B)=\mathbf E\cdot\mathbf b+\mathbf B\cdot\mathbf e=\mathbf U\cdot(\hat z\times\mathbf e).$$

The part of $\mathcal L_1$ quadratic in the weak wave is therefore

$$\mathcal L_1^{(2)}=\xi\left[4(\mathbf U\cdot\mathbf e)^2+7(\mathbf U\cdot\hat z\times\mathbf e)^2\right]. \tag{2}$$

Let the probe be polarized along $\boldsymbol\epsilon_1$ and the signal along $\boldsymbol\epsilon_2=\hat z\times\boldsymbol\epsilon_1$: $\mathbf e=f\boldsymbol\epsilon_1+g\boldsymbol\epsilon_2$. Then $\mathbf U\cdot\mathbf e=U_1f+U_2g$ and $\mathbf U\cdot(\hat z\times\mathbf e)=U_2f-U_1g$. The mixed term is

$$\mathcal L_{fg}=G\,fg,\qquad G=\xi(8-14)U_1U_2=-6\xi\,U_1U_2. \tag{3}$$

For a plane-wave pump along $\boldsymbol\kappa$, $\mathbf B=\boldsymbol\kappa\times\mathbf E$. With $c=\cos\theta=\boldsymbol\kappa\cdot\hat z$, expanding the double product gives $\mathbf U=(1-c)\mathbf E_\perp+\boldsymbol\kappa_\perp E_z$. Transversality gives $\boldsymbol\kappa_\perp\cdot\mathbf E_\perp=-cE_z$, so

$$U^2=(1-c)^2(E^2-E_z^2)-2c(1-c)E_z^2+(1-c^2)E_z^2=(1-c)^2E^2.$$

A copropagating plane wave has no effect, and a head-on one has $\mathbf U=2\mathbf E$. If its polarization makes an angle $\phi$ with $\boldsymbol\epsilon_1$, then $U_1U_2=4E^2\cos\phi\sin\phi$ and

$$G=-12\,\xi E^2\sin2\phi. \tag{4}$$

## First derivation: photons emitted by the vacuum

Treat all laser fields as prescribed solutions of the free Maxwell equations and quantize only the signal field. Its free action has no linear term, because the prescribed fields solve the free equations. The linear term from $\mathcal L_1$ is $\mathbf P\cdot\hat{\mathbf e}+\mathbf M\cdot\hat{\mathbf b}$, with

$$\mathbf P=\frac{\partial\mathcal L_1}{\partial\mathbf E}=\xi[4(E^2-B^2)\mathbf E+14(\mathbf E\cdot\mathbf B)\mathbf B],$$
$$\mathbf M=\frac{\partial\mathcal L_1}{\partial\mathbf B}=\xi[-4(E^2-B^2)\mathbf B+14(\mathbf E\cdot\mathbf B)\mathbf E].$$

Here $\mathbf E,\mathbf B$ include every prescribed laser field. The mode expansion, with $[a_{\mathbf k},a^\dagger_{\mathbf k'}]=(2\pi)^3\delta(\mathbf k-\mathbf k')$ for each polarization, is

$$\hat{\mathbf e}=\sum_\epsilon\int\!\frac{d^3k}{(2\pi)^3}\,i\sqrt{\frac\omega2}\left[\boldsymbol\epsilon\,a\,e^{-i(\omega t-\mathbf k\cdot\mathbf x)}-\text{h.c.}\right].$$

For $\hat{\mathbf b}$ replace $\boldsymbol\epsilon$ by $\hat k\times\boldsymbol\epsilon$. To first order in $\mathcal L_1$ the amplitude is $i\int d^4x\,\langle\mathbf k,\epsilon|\mathbf P\cdot\hat{\mathbf e}+\mathbf M\cdot\hat{\mathbf b}|0\rangle$. The creation part carries $-i\sqrt{\omega/2}$, and $i(-i)=1$:

$$S_\epsilon(\mathbf k)=\sqrt{\frac\omega2}\int d^4x\,e^{i(\omega t-\mathbf k\cdot\mathbf x)}\left[\boldsymbol\epsilon^*\!\cdot\mathbf P+(\hat k\times\boldsymbol\epsilon^*)\cdot\mathbf M\right]. \tag{5}$$

The number of signal photons is $d^3N=|S_\epsilon|^2d^3k/(2\pi)^3$. A coupling linear in the field adds a c-number to each $a$, so this is a mean number and need not be small. In a planar geometry, energies radiated to the left and to the right by prescribed $\mathbf P$ and $\mathbf M$ in a numerical Maxwell solution agree with (5); this tests the normalization and the relative sign of the two terms.

**From the amplitude to the flip.** Let $\tau=t-z$ and let the probe field be $f=F(\mathbf x_\perp,\tau)\cos\omega\tau$, collimated through the focus. Its photon flux is $\rho=F^2/2\omega$, the mean energy flux divided by the photon energy. For signals near the probe direction and frequency, the source in (5) is $Gf$. The positive-frequency half of the cosine contributes, and with $t=z+\tau$ the phase is

$$(\omega_s-k_z)z+(\omega_s-\omega)\tau-\mathbf k_\perp\!\cdot\mathbf x_\perp,\qquad \omega_s-k_z\simeq\frac{k_\perp^2}{2\omega}.$$

The first term is negligible when $k_\perp^2/2\omega$ times the interaction length is small. Setting $\omega_s\simeq\omega$ in the square root, for a narrow-band probe,

$$S=\sqrt{\frac\omega2}\int d^2x_\perp d\tau\,e^{i(\omega_s-\omega)\tau-i\mathbf k_\perp\cdot\mathbf x_\perp}\,\frac F2\int dz\,G(\mathbf x_\perp,z,z+\tau).$$

At fixed $\mathbf k_\perp$, $dk_z\simeq d\omega_s$. Parseval's theorem in three variables gives

$$N_\perp=\frac\omega2\int d^2x_\perp d\tau\,\frac{F^2}4\Big(\int G\,dz\Big)^2=\int d^2x_\perp d\tau\,\rho\,a^2,\qquad a=\frac\omega2\Big|\int G\,dz\Big| .$$

Insert (4). Here $E^2=I(1+\cos2\Phi)$, with $I$ the cycle-averaged intensity and $\Phi$ the pump phase. On the ray $t+z=2z+\tau$, so the cosine oscillates rapidly in $z$ and integrates away for a smooth many-cycle pulse. Hence

$$a(\mathbf x_\perp,\tau)=6\,\xi\omega|\sin2\phi|\int dz\,I(\mathbf x_\perp,z,t=z+\tau). \tag{6}$$

## Second derivation: two delays in a birefringent vacuum

Now forget photons and solve a classical wave equation. Let the pump be a plane wave along $-z$, with $\mathbf E=E(v)\hat n$, $v=t+z$, and let $\hat m=\hat z\times\hat n$. Then $\mathbf B=-E\hat m$, and both pump invariants vanish. Without assuming $\mathbf b=\hat z\times\mathbf e$, the quadratic Lagrangian of a weak wave depending on $z,t$ is

$$\tfrac12(e^2-b^2)+\xi E^2\left[4(e_n+b_m)^2+7(e_m-b_n)^2\right].$$

The two polarizations decouple. For either one use the component $A$ of the vector potential: the electric field is $-\partial_tA$, while $b_m=\partial_zA_n$ and $-b_n=\partial_zA_m$. Both have the form

$$\mathcal L=\tfrac12\left[(\partial_tA)^2-(\partial_zA)^2\right]+qE^2(\partial_tA-\partial_zA)^2,\qquad q_n=4\xi,\quad q_m=7\xi.$$

With $u=t-z$, $\partial_t-\partial_z=2\partial_u$ and $\partial_t+\partial_z=2\partial_v$, so $\mathcal L=2\,\partial_uA\,\partial_vA+4qE^2(v)(\partial_uA)^2$. Since $E$ does not depend on $u$, the Euler–Lagrange equation is

$$4\,\partial_u\left[\partial_vA+2qE^2(v)\,\partial_uA\right]=0.$$

A wave arriving from the left is solved by

$$A=A_0\Big(u-2q\int_{-\infty}^{v}E^2(v')\,dv'\Big), \tag{7}$$

as differentiation confirms. The pulse keeps its shape and is delayed. Along a ray of fixed $\tau$, $dv=2\,dz$, so the delay is $4q\int E^2dz$. The local indices exceed one by $16\xi E^2$ along $\hat n$ and $28\xi E^2$ along $\hat m$. The cycle-averaged difference is $\Delta n=12\xi I$, and the phase difference is $\delta=12\,\xi\omega\int I\,dz$.

The incident polarization is $\boldsymbol\epsilon_1=\cos\phi\,\hat n-\sin\phi\,\hat m$. After the phases $\delta_n,\delta_m$, project on $\boldsymbol\epsilon_2=\sin\phi\,\hat n+\cos\phi\,\hat m$:

$$\left|\sin\phi\cos\phi\,(e^{i\delta_n}-e^{i\delta_m})\right|^2=\sin^2 2\phi\,\sin^2\frac\delta2 . \tag{8}$$

Frequency is unchanged, so this energy fraction is also a photon fraction. For $\delta\ll1$ it is $(\delta/2)^2\sin^22\phi$, the square of (6). For a focused pulse, (8) is applied ray by ray.

A simulation of the full nonlinear Maxwell equations for two colliding plane pulses, at $\phi=30^\circ$ and with an enlarged $\xi$, gives a flipped fraction of $1.2256\times10^{-6}$; the law predicts $1.2257\times10^{-6}$.

## The Gaussian pulse

Take centred, synchronized pulses. With $\eta(z)=1+z^2/z_R^2$ and $z_R=\pi w_0^2/\lambda$, the paraxial pump is

$$I=\frac{I_0}{\eta}\exp\!\Big[-\frac{2r^2}{w_0^2\eta}-\frac{2(t+z)^2}{T^2}\Big].$$

The probe flux per photon is

$$\frac{\rho}{N}=\frac{2}{\pi w_x^2}\sqrt{\frac2\pi}\frac1{T_x}\,e^{-2r^2/w_x^2-2\tau^2/T_x^2}.$$

Squaring (6) produces integrals over $z$ and $z'$; write $\eta'=\eta(z')$, $b=w_x^2/w_0^2$, $\beta=T_x^2/T^2$. The transverse average, with the factors $1/\eta\eta'$, is

$$\frac1{\eta\eta'}\,\frac1{1+b/\eta+b/\eta'}=\frac1{\eta\eta'+b(\eta+\eta')}.$$

The time exponent is

$$-\frac8{T^2}(z^2+z'^2)-\frac{8\tau}{T^2}(z+z')-2p\tau^2,\qquad p=\frac2{T^2}+\frac1{T_x^2}=\frac{1+2\beta}{T_x^2}.$$

Completing the square adds $8(z+z')^2/(pT^4)$ to the exponent, and the prefactor becomes $1/(T_x\sqrt p)$. The flip probability per probe photon is therefore

$$\boxed{\mathcal P=\frac{(6\xi\omega I_0\sin2\phi)^2}{\sqrt{1+2\beta}}\iint dz\,dz'\,\frac{\exp\!\left\{-\frac8{T^2}\left[z^2+z'^2-\frac{\beta(z+z')^2}{1+2\beta}\right]\right\}}{\eta\eta'+b(\eta+\eta')}} \tag{9}$$

**Thin, short probe.** For $b,\beta\to0$ the double integral is the square of an effective path $\ell$. Put $A=\sqrt8\,z_R/T$ and $K(A)=\int d\zeta\,e^{-A^2(1+\zeta^2)}/(1+\zeta^2)$. Then $K'=-2\sqrt\pi\,e^{-A^2}$ and $K(0)=\pi$, so $K=\pi\,\mathrm{erfc}A$ and

$$\ell=\pi z_R\,e^{A^2}\mathrm{erfc}A. \tag{10}$$

A long pulse gives $\ell\to\pi z_R$: the focus limits the path. A short one gives $\ell\to T\sqrt{\pi/8}$: the overlap time limits it. The pulse energy is $W=I_0(\pi w_0^2/2)T\sqrt{\pi/2}$, so in the short-pulse limit $I_0\ell=W/(\pi w_0^2)$. At fixed energy and waist the duration then drops out.

**Wide probe.** For $b\gg1$ and a pump pulse not much longer than $z_R$, the denominator is nearly $b(\eta+\eta')$ over the region that contributes, and $\mathcal P\propto1/w_x^2$: most probe photons miss the pump.

## Reading a concrete case

The round parameters are a 10 J, 30 fs, 0.80 µm pump with $w_0=2$ µm, and $10^{12}$ probe photons of 10 keV in a 20 fs pulse with $w_x=2$ µm, at $\phi=45^\circ$. Durations are full widths at half maximum of intensity, so $T=7.64$ µm; also $z_R=15.7$ µm. The details are in the numerical output.

The pulse energy gives $I_0=4.98\times10^{21}$ W/cm². The critical field $m^2/e$ defines $I_c=m^4/e^2=4.65\times10^{29}$ W/cm², hence

$$\xi I_0=\frac{\alpha}{90\pi}\frac{I_0}{I_c}=2.77\times10^{-13},\qquad\Delta n=12\,\xi I_0=3.32\times10^{-12}.$$

With $\omega=5.07\times10^4$ µm⁻¹, the amplitude grows by $6\xi I_0\omega=8.41\times10^{-8}$ per µm. Equation (10), at $A=5.82$, gives $\ell=4.72$ µm, close to the short-pulse value $0.627\times7.64=4.79$ µm. Thus $a=3.97\times10^{-7}$ on the axis, and a thin, short probe has $\mathcal P=1.58\times10^{-13}$.

For the actual probe, (9) gives

$$\mathcal P=5.3\times10^{-14},\qquad 10^{12}\,\mathcal P=0.053\ \text{flipped photons per shot},$$

or one in about 19 shots on average. Finite probe size and duration together multiply the probability by 0.334. Size alone gives 0.337, a little above the focal-plane factor $1/(1+2b)=1/3$, and duration a further 0.992. Probe duration matters little here, because both pulses are short against $z_R$: every slice of the probe crosses the whole pump close to the focus. Widening the probe from 8 to 16 µm lowers $\mathcal P$ from $4.8\times10^{-15}$ to $1.2\times10^{-15}$, the expected factor of about four.

The flipped photons leave in a wider cone. At the focus the signal field is the product of the probe profile $e^{-r^2/w_x^2}$ and the pump intensity $e^{-2r^2/w_0^2}$. Its width $w_c$ obeys $1/w_c^2=1/w_x^2+2/w_0^2$. For equal waists the rms angle is $\sqrt3$ times that of the probe, or $\sqrt3\times13.95=24.2$ µrad. The full calculation gives 24.0 µrad, slightly less because the pump, and with it the overlap, is wider away from the focus. Outside the angle $2/(\omega w_x)$ lie 51% of the flipped photons but 13.5% of the probe. Selecting by angle thus favours the signal by a factor of about 3.8, at the cost of half of it, provided the background has the Gaussian angular profile of the probe. Without such selection, an analyser leakage of $5\times10^{-14}$ would equal the signal. A real analyser need not meet that proviso. In an idealized 45° Bragg analyser, a ray tilted by $\theta_y$ out of the diffraction plane leaks a fraction of about $\theta_y^2$. For the uncollimated probe this averages $1\times10^{-10}$, and about 40% of it lies outside the same angle, so the gain from selection would be only about 1.3.

## What each derivation assumes

Both routes rest on (1), so their agreement does not test the loop coefficients; the quadrature tests those, given the proper-time integral. Here the peak field is $1.5\times10^{-4}$ of critical, and the product of probe and laser photon energies is $5.9\times10^{-8}m^2$. Both weak-field and low-frequency conditions hold well. Because the pump acts with many photons at once, the invariant $\chi=2(\omega/m)(eE/m^2)$ must be small too; it is $5.7\times10^{-6}$ here and grows in proportion to the probe energy. Head-on pair creation by one photon from each beam would need a product of at least $m^2$, where (1) has no validity. Higher loops are left out; they correct the coefficients at relative order $\alpha$, which can change the second digit of $\mathcal P$.

The emission derivation is first order in $\mathcal L_1$. It does not deplete the probe, so its probability would grow without bound for a large phase. In return it accepts any prescribed pump through $\mathbf U$ and yields the signal's momentum distribution. Its reduction to rays needs a small longitudinal mismatch. With the rms signal momentum, the mismatch phase over $z_R$ is $2.3\times10^{-4}$ rad. A momentum-space evaluation that keeps this phase reproduces (9).

The wave derivation retains the accumulated phase, so (8) oscillates with $\delta$ and never exceeds $\sin^22\phi$. Expanding the sine gives a relative difference $\delta^2/12$ from the first result. With $\delta=2a$ this is about $5\times10^{-14}$, irrelevant here. The solution (7) needs a plane counterpropagating pump, however. Applying it to a focus neglects transverse derivatives and the tilt of the pump's wave vectors.

The first route can gauge that neglect. For a long pulse on the axis, an exact beam along $-z$ follows from a vector potential along $x$ proportional to $\sin(kR)/R$, where $k$ is the laser wave number and $R=Z=z+iz_R$ on the axis. For $kz_R\gg1$ it reduces to $\psi=e^{-ikZ}/Z$. Both $E_x$ and $U_x/2$ are then $ik\psi[1-i/(kZ)]$ to first order in $1/kz_R$. With $\varepsilon=1/kz_R$ and $h=1/(1+z^2/z_R^2)$, the squared modulus is proportional to $h(1-2\varepsilon h)$. Since $\int h\,dz=\pi z_R$ and $\int h^2dz=\pi z_R/2$, the path at fixed focal intensity is

$$\pi z_R\,\frac{1-\varepsilon}{1-2\varepsilon}\simeq\pi z_R\Big(1+\frac1{kz_R}\Big).$$

The estimate is 0.81%, and the exact beam gives the same figure to that precision. This is the shift of the amplitude relative to a paraxial beam of the same focal intensity and Rayleigh length; the probability changes by twice as much. At equal power the focal intensity of the exact beam is lower by about $3\varepsilon/2$, and the amplitude shift changes sign, to about $-\varepsilon/2=-0.40\%$. The estimate applies to a long pulse and does not carry over to the example. There the short pulse samples only $h\simeq1$, so the factors $1-2\varepsilon h$ and $1-2\varepsilon$ nearly cancel and the path at fixed focal intensity hardly changes. At fixed pulse energy the non-paraxial change of the focal intensity itself remains; (9) leaves it out. With this beam at the same $z_R$ and energy, multiplied by the pulse envelope, the on-axis amplitude falls by 1.2% and $\mathcal P$ of the example by 1.4%, to $5.2\times10^{-14}$. Misalignment and timing jitter, which (9) excludes, would have to be averaged separately.

## Computed values

```
loop / weak-field Lagrangian, one plane: 0.99977
loop / weak-field Lagrangian, two planes: 0.99962
radiated energy right, Maxwell (model units): 0.36424
radiated energy right, amplitude (model units): 0.36424
radiated energy left, Maxwell (model units): 0.22108
radiated energy left, amplitude (model units): 0.22108
flip fraction, nonlinear Maxwell simulation: 1.2256e-06
flip fraction, predicted for simulation: 1.2257e-06
pump pulse energy: 10.0 J
pump duration FWHM: 30.0 fs
pump wavelength: 0.80 um
pump waist w0: 2.00 um
pump Rayleigh length zR: 15.708 um
pump duration parameter cT: 7.639 um
probe photon energy: 10.0 keV
probe duration FWHM: 20.0 fs
probe duration parameter cTx: 5.092 um
probe waist wx: 2.00 um
probe photons per pulse: 1.0e+12
probe wave number: 5.0677e+04 1/um
peak cycle-averaged intensity I0: 4.9839e+21 W/cm^2
critical intensity: 4.6481e+29 W/cm^2
peak field / critical field: 1.464e-04
photon energy product / m^2: 5.935e-08
xi*I0 (dimensionless): 2.7673e-13
index difference at focus: 3.3208e-12
flip amplitude per length 6*xi*I0*omega: 8.4145e-08 1/um
parameter A = sqrt(8) zR/(cT): 5.8164
effective path on axis: 4.7190 um
flip amplitude on axis: 3.9708e-07
flip probability, thin short probe: 1.5767e-13
flip probability, example probe: 5.2615e-14
same from momentum-space amplitude: 5.2615e-14
reduction by finite probe size: 0.3337
flipped photons per shot: 5.2615e-02
flip probability at wx = 0.5 um: 1.3878e-13
flip probability at wx = 1.0 um: 1.0453e-13
flip probability at wx = 4.0 um: 1.7617e-14
flip probability at wx = 8.0 um: 4.8127e-15
flip probability at wx = 16.0 um: 1.2317e-15
wide-probe ratio P(40 um)/P(80 um): 3.9962
rms angle of flipped photons: 24.008 urad
rms angle of probe photons: 13.953 urad
flipped fraction outside angle 2/(omega wx): 0.5088
probe fraction outside the same angle: 0.1353
mismatch phase over zR (rms k): 2.294e-04 rad
non-paraxial shift of on-axis amplitude: 0.00809
1/(k_laser zR): 0.00811
```
